# Blackbody Shift of the Calcium-Ion Clock Line from Dirac-Fock Dipoles: test program

```python
"""
Blackbody shift of an atomic level, and of the Ca+ 4s1/2 - 3d5/2 clock line:
    shift = -(1/2) <E^2> alpha(0) (1 + eta),
    <E^2> = (831.9 V/m)^2 (T/300 K)^4   (mean square thermal field),
    alpha(w) = sum_n A_n gap_n / (gap_n^2 - w^2),
    A_n = 2 |reduced dipole|^2 / (3 (2j+1)),  gap_n = E_n - E_level,
    eta alpha(0) = (40 pi^2/21) (kT)^2 sum_n A_n / gap_n^3  (leading order).
kappa is the Dirac angular number; P and Q are large and small radial parts.
Orbitals: Dirac-Fock for the Ca2+ core, valence electron in the frozen field.
Atomic units are used unless a name or label says otherwise.
"""
from functools import lru_cache
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from sympy import Rational
from sympy.physics.wigner import wigner_3j, clebsch_gordan, gaunt
from pyscf import gto, scf

C_LIGHT = 1.0 / const.fine_structure
HARTREE_J = const.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE_J / const.e
POL_SI = const.physical_constants["atomic unit of electric polarizability"][0]
TEMP = 300.0
KT = const.k * TEMP / HARTREE_J


# ---------- thermal field: closed formula against a sum over cavity modes
def mean_square_field(temp):
    return (np.pi**2 * (const.k * temp)**4
            / (15 * const.epsilon_0 * const.hbar**3 * const.c**3))


def mode_sum_field(temp, spacing=0.4, nmax=75):
    """Periodic box; spacing = hbar c (2 pi/L) / kT; zero mode left out."""
    n = np.arange(-nmax, nmax + 1)
    n2 = n**2
    total = 0.0
    for nz in n:
        x = spacing * np.sqrt(n2[:, None] + n2[None, :] + nz**2)
        x = x[x > 0]
        total += np.sum(x / np.expm1(x))
    box = 2 * np.pi * const.hbar * const.c / (spacing * const.k * temp)
    return 2 * const.k * temp * total / box**3 / const.epsilon_0


E2 = mean_square_field(TEMP)
E2_modes = mode_sum_field(TEMP)
assert abs(np.sqrt(E2) - 831.9) < 0.05
assert abs(E2_modes / E2 - 1) < 2e-3       # finite box
T_LOW = 77.0
assert abs(mode_sum_field(T_LOW) / (831.9**2 * (T_LOW / 300)**4) - 1) < 2e-3


# ---------- level shift in a two-colour field: one-period propagation
def floquet_shift(freq, amp1, amp2, gap=1.0, steps=4000):
    period = 2 * np.pi / freq
    dt = period / steps
    t = (np.arange(steps) + 0.5) * dt
    coupling = -(amp1 * np.cos(freq * t) + amp2 * np.cos(2 * freq * t))
    ham = np.zeros((steps, 2, 2))
    ham[:, 0, 1] = ham[:, 1, 0] = coupling
    ham[:, 1, 1] = gap
    val, vec = np.linalg.eigh(ham)
    prop = np.eye(2, dtype=complex)
    for e, v in zip(val, vec):
        prop = (v * np.exp(-1j * e * dt)) @ (v.T @ prop)
    ev, states = np.linalg.eig(prop)
    return -np.angle(ev[np.argmax(abs(states[0]))]) / period


FREQ, AMP1, AMP2 = 0.23, 0.01, 0.008
shift_floquet = floquet_shift(FREQ, AMP1, AMP2)
shift_second = -0.25 * (2 * AMP1**2 / (1 - FREQ**2)
                        + 2 * AMP2**2 / (1 - 4 * FREQ**2))
assert abs(shift_floquet / shift_second - 1) < 2e-3


# ---------- thermal average of one resonance, y = |gap|/kT
def planck(x):
    return x**3 * np.exp(-x) / (-np.expm1(-x))


def thermal_factor(y):
    opts = dict(epsabs=1e-11, epsrel=1e-11, limit=200)

    def regular(x):
        return planck(x) * y**2 / (y**2 - x**2)
    if y > 120:
        total = quad(regular, 0, 60, **opts)[0]
    else:
        total = quad(regular, 0, y / 2, **opts)[0]
        total += quad(lambda x: -planck(x) * y**2 / (x + y), y / 2, 1.5 * y,
                      weight="cauchy", wvar=y, **opts)[0]
        total += quad(regular, 1.5 * y, 1.5 * y + 60, **opts)[0]
    return 15 / np.pi**4 * total


C2, C4 = 40 * np.pi**2 / 21, 8 * np.pi**4
for y_test in (30.0, 60.0):
    series = 1 + C2 / y_test**2 + C4 / y_test**4
    next_term = 15 / np.pi**4 * quad(lambda x: planck(x) * x**6, 0, 100)[0]
    assert abs(thermal_factor(y_test) - series) < 2 * next_term / y_test**6


# ---------- core blocking: two fermions against formal core intermediates
def blocking_test():
    rng = np.random.default_rng(4)
    n, lam = 5, 1e-3
    level = np.array([-3.0, -1.0, -0.4, 0.3, 1.1])
    z = rng.normal(size=(n, n))
    z = z + z.T
    np.fill_diagonal(z, 0)
    pairs = [(i, j) for i in range(n) for j in range(i + 1, n)]
    anti = np.zeros((n * n, len(pairs)))
    for col, (i, j) in enumerate(pairs):
        anti[i * n + j, col] = np.sqrt(0.5)
        anti[j * n + i, col] = -np.sqrt(0.5)

    def removal_energy(field):
        h = np.diag(level) + field * z
        h2 = np.kron(h, np.eye(n)) + np.kron(np.eye(n), h)
        pair_energy = np.linalg.eigvalsh(anti.T @ h2 @ anti)[0]
        return pair_energy - np.linalg.eigvalsh(h)[0]
    shift = (removal_energy(lam) + removal_energy(-lam)) / 2 - removal_energy(0)
    formal = sum(lam**2 * z[1, k]**2 / (level[1] - level[k])
                 for k in range(n) if k != 1)
    assert abs(shift - formal) < 1e-3 * lam**2 * np.sum(z[1]**2)


blocking_test()


# ---------- angular algebra
def orb_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def half(twice):
    return Rational(int(twice), 2)


@lru_cache(None)
def threej_squared(ka, rank, kb):
    if (orb_l(ka) + orb_l(kb) + rank) % 2:
        return 0.0
    ja, jb = half(2 * abs(ka) - 1), half(2 * abs(kb) - 1)
    return float(wigner_3j(ja, rank, jb, half(1), 0, half(-1)))**2


def reduced_c1_squared(ka, kb):
    return 4 * abs(ka) * abs(kb) * threej_squared(ka, 1, kb)


def spinor_element(ka, tma, q, kb, tmb):
    """<ka ma| C_1q |kb mb> from explicit spinors; tma, tmb are 2m."""
    la, lb, total = orb_l(ka), orb_l(kb), 0.0
    for ts in (1, -1):
        ma, mb = (tma - ts) // 2, (tmb - ts) // 2
        if abs(ma) > la or abs(mb) > lb:
            continue
        cga = clebsch_gordan(la, half(1), half(2 * abs(ka) - 1),
                             ma, half(ts), half(tma))
        cgb = clebsch_gordan(lb, half(1), half(2 * abs(kb) - 1),
                             mb, half(ts), half(tmb))
        total += (float(cga) * float(cgb) * (-1)**ma
                  * float(gaunt(la, 1, lb, -ma, q, mb)))
    return np.sqrt(4 * np.pi / 3) * total


for k_other in (-2, 3, -4):                # isotropy, every m of d5/2
    for tm in (1, 3, 5):
        strength = sum(spinor_element(-3, tm, q, k_other, tm - 2 * q)**2
                       for q in (-1, 0, 1)
                       if abs(tm - 2 * q) <= 2 * abs(k_other) - 1)
        assert abs(strength - reduced_c1_squared(-3, k_other) / 6) < 1e-10


# ---------- radial grid, B-splines, Coulomb kernels
INTERVALS, DEGREE, NGAUSS, R_SCALE, R_MAX = 44, 7, 9, 0.01, 40.0
breaks = R_SCALE * np.expm1(np.linspace(0, np.log1p(R_MAX / R_SCALE),
                                        INTERVALS + 1))
breaks[-1] = R_MAX
knots = np.concatenate([np.zeros(DEGREE), breaks, np.full(DEGREE, R_MAX)])
gx, gw = legendre.leggauss(NGAUSS)
half_width = np.diff(breaks) / 2
r = ((breaks[:-1] + half_width)[:, None] + half_width[:, None] * gx).ravel()
w = (half_width[:, None] * gw).ravel()
spline = BSpline(knots, np.eye(INTERVALS + DEGREE), DEGREE)
B, DB = spline(r), spline.derivative()(r)

partial = np.array([legendre.legval(gx, legendre.legint(row, lbnd=-1))
                    for row in np.eye(NGAUSS)]).T
partial = partial @ np.linalg.inv(legendre.legvander(gx, NGAUSS - 1))
inner = np.zeros((len(r), len(r)))         # integral from 0 to each point
for i in range(INTERVALS):
    block = slice(i * NGAUSS, (i + 1) * NGAUSS)
    inner[block, :i * NGAUSS] = w[:i * NGAUSS]
    inner[block, block] = half_width[i] * partial
outer = w[None, :] - inner
for i in range(INTERVALS):
    outer[i * NGAUSS:(i + 1) * NGAUSS, :i * NGAUSS] = 0.0


@lru_cache(None)
def potential_operator(rank):
    return (inner * r[None, :]**rank / r[:, None]**(rank + 1)
            + outer * r[:, None]**rank / r[None, :]**(rank + 1))


@lru_cache(None)
def kernel(rank):
    m = w[:, None] * potential_operator(rank)
    return (m + m.T) / 2


@lru_cache(None)
def channel_basis(kappa):
    keep = slice(orb_l(kappa) + 1, -1)
    large = B[:, keep]
    small = DB[:, keep] + kappa * large / r[:, None]
    return large, small


def dirac_matrices(kappa, local, core=()):
    """core: list of (kappa, P, Q); local: potential on the grid."""
    L, S = channel_basis(kappa)
    n = L.shape[1]
    wl, ws = L * w[:, None], S * w[:, None]
    kin = ws.T @ S
    overlap = np.zeros((2 * n, 2 * n))
    overlap[:n, :n], overlap[n:, n:] = wl.T @ L, kin
    ham = np.zeros_like(overlap)
    ham[:n, :n] = wl.T @ (L * local[:, None])
    ham[:n, n:] = ham[n:, :n] = C_LIGHT * kin
    ham[n:, n:] = ws.T @ (S * local[:, None]) - 2 * C_LIGHT**2 * kin
    for kb, P, Q in core:
        pair = np.hstack([L * P[:, None], S * Q[:, None]])
        for rank in range(abs(kappa) + abs(kb)):
            weight = 2 * abs(kb) * threej_squared(kappa, rank, kb)
            if weight:
                ham -= weight * (pair.T @ (kernel(rank) @ pair))
    return (ham + ham.T) / 2, (overlap + overlap.T) / 2


def positive_states(kappa, ham, overlap):
    L, S = channel_basis(kappa)
    n = L.shape[1]
    energy, vec = eigh(ham, overlap)
    ok = energy > -C_LIGHT**2
    return energy[ok], L @ vec[:n, ok], S @ vec[n:, ok]


def response(states, kv, iv):
    """For each channel: gaps and strengths A of the level (kv, iv)."""
    ev, pv, qv = (states[kv][0][iv], states[kv][1][:, iv],
                  states[kv][2][:, iv])
    out = {}
    for k, (e, p, q) in states.items():
        angular = reduced_c1_squared(kv, k)
        if angular:
            radial = (pv * r * w) @ p + (qv * r * w) @ q
            out[k] = (e - ev, angular * radial**2 / (3 * abs(kv)))
    return out


def static_alpha(terms):
    return sum(np.sum(a / g) for g, a in terms.values())


def thermal_alpha(terms):
    return sum(a / g * thermal_factor(abs(g) / KT)
               for gs, As in terms.values() for g, a in zip(gs, As))


# hydrogenic checks of the radial solver
def sommerfeld(Z, n, kappa):
    gamma = np.sqrt(kappa**2 - (Z / C_LIGHT)**2)
    ratio = Z / C_LIGHT / (n - abs(kappa) + gamma)
    return C_LIGHT**2 * (1 / np.sqrt(1 + ratio**2) - 1)


for kappa, n in ((-1, 1), (1, 2), (-2, 2)):
    e = positive_states(kappa, *dirac_matrices(kappa, -20 / r))[0][0]
    assert abs(e - sommerfeld(20, n, kappa)) < 1e-3
hydrogen = {k: positive_states(k, *dirac_matrices(k, -1 / r))
            for k in (-1, 1, -2)}
alpha_h = static_alpha(response(hydrogen, -1, 0))
assert abs(alpha_h - 4.5) < 5e-4           # nonrelativistic value 9/2

# ---------- Dirac-Fock core of Ca2+
Z = 20
OCC = {-1: 3, 1: 2, -2: 2}


def pick_core(solutions):
    return [(k, solutions[k][1][:, i], solutions[k][2][:, i])
            for k in OCC for i in range(OCC[k])]


def core_potential(core):
    density = sum(2 * abs(k) * (P**2 + Q**2) for k, P, Q in core)
    return -Z / r + potential_operator(0) @ density


guess = -(2 + 18 * np.exp(-1.5 * r)) / r
sol = {k: positive_states(k, *dirac_matrices(k, guess)) for k in OCC}
old_ham, old_energy, converged = {}, None, False
for iteration in range(1, 61):
    core = pick_core(sol)
    local = core_potential(core)
    for k in OCC:
        ham, overlap = dirac_matrices(k, local, core)
        if k in old_ham:
            ham = 0.8 * ham + 0.2 * old_ham[k]
        old_ham[k] = ham
        sol[k] = positive_states(k, ham, overlap)
    energy = np.concatenate([sol[k][0][:OCC[k]] for k in OCC])
    if old_energy is not None and np.max(abs(energy - old_energy)) < 1e-6:
        converged = True
        break
    old_energy = energy
assert converged
core = pick_core(sol)
local = core_potential(core)
ca = {k: positive_states(k, *dirac_matrices(k, local, core))
      for k in (-1, 1, -2, 2, -3, 3, -4)}
e4s, e4p1, e4p3 = ca[-1][0][3], ca[1][0][2], ca[-2][0][2]
e3d3, e3d5 = ca[2][0][0], ca[-3][0][0]

s_terms, d_terms = response(ca, -1, 3), response(ca, -3, 0)
alpha_s, alpha_d = static_alpha(s_terms), static_alpha(d_terms)
D_s1 = np.sqrt(3 * s_terms[1][1][2])
D_s3 = np.sqrt(3 * s_terms[-2][1][2])
D_d3 = np.sqrt(9 * d_terms[-2][1][2])


# finite static field on each m of 3d5/2, averaged over m
def field_alpha_d(field=2e-4):
    channels = (-3, -2, 3, -4)
    cut = {k: ca[k][0] < 1e3 for k in channels}
    sizes = [int(cut[k].sum()) for k in channels]
    start = np.concatenate([[0], np.cumsum(sizes)])
    values = []
    for tm in (1, 3, 5):
        h = np.diag(np.concatenate([ca[k][0][cut[k]] for k in channels]))
        for i, k in enumerate(channels[1:], 1):
            if tm > 2 * abs(k) - 1:
                continue
            radial = ((ca[-3][1][:, cut[-3]] * (r * w)[:, None]).T
                      @ ca[k][1][:, cut[k]]
                      + (ca[-3][2][:, cut[-3]] * (r * w)[:, None]).T
                      @ ca[k][2][:, cut[k]])
            part = field * spinor_element(-3, tm, 0, k, tm) * radial
            h[:sizes[0], start[i]:start[i + 1]] = part
            h[start[i]:start[i + 1], :sizes[0]] = part.T
        val, vec = np.linalg.eigh(h)
        values.append(-2 * (val[np.argmax(abs(vec[0]))] - e3d5) / field**2)
    return np.mean(values)


alpha_d_field = field_alpha_d()
assert abs(alpha_d_field / alpha_d - 1) < 5e-3

# ---------- separate Gaussian, scalar-relativistic calculation of Ca2+
gauss = ([[0, [0.015 * 2.7**i, 1.0]] for i in range(18)]
         + [[1, [0.02 * 2.7**i, 1.0]] for i in range(13)]
         + [[2, [0.04 * 2.5**i, 1.0]] for i in range(8)])
mol = gto.M(atom="Ca 0 0 0", charge=2, basis={"Ca": gauss}, verbose=0)
mf = scf.RHF(mol).sfx2c1e()
mf.conv_tol = 1e-9
mf.kernel()
assert mf.converged
z_mo = mf.mo_coeff.T @ mol.intor("int1e_r")[2] @ mf.mo_coeff
eg = mf.mo_energy
g4s, g3d, g4p = eg[9], eg[10:15].mean(), eg[15:18].mean()
assert np.ptp(eg[10:15]) < 1e-4 and np.ptp(eg[15:18]) < 1e-4
assert abs(g4s - e4s) < 1e-3
assert abs(g3d - (2 * e3d3 + 3 * e3d5) / 5) < 1e-3
assert abs(g4p - (e4p1 + 2 * e4p3) / 3) < 1e-3
rad_sp = np.sqrt(3 * np.sum(z_mo[9, 15:18]**2))
rad_dp = np.sqrt(1.5 * np.sum(z_mo[10:15, 15:18]**2))
df_sp = D_s3 / np.sqrt(reduced_c1_squared(-1, -2))
df_dp = D_d3 / np.sqrt(reduced_c1_squared(-3, -2))
assert abs(rad_sp / df_sp - 1) < 0.01 and abs(rad_dp / df_dp - 1) < 0.01
FIELD = 1e-3
val, vec = np.linalg.eigh(np.diag(eg) + FIELD * z_mo)
alpha_s_gauss = -2 * (val[np.argmax(abs(vec[9]))] - g4s) / FIELD**2
assert abs(alpha_s_gauss / alpha_s - 1) < 0.015


# ---------- clock shift
def shift_hz(alpha):
    return -0.5 * POL_SI * alpha * E2 / const.h


diff_df = alpha_d - alpha_s
diff_df_thermal = thermal_alpha(d_terms) - thermal_alpha(s_terms)

ROUGH_SP_EV, ROUGH_DP_EV = 3.1, 1.5        # rough measured sizes, inputs


def replace_gap(terms, channels, gap_ev):
    new = {k: (g.copy(), a) for k, (g, a) in terms.items()}
    for k in channels:
        new[k][0][2] = gap_ev / HARTREE_EV
    return new


s_mix = replace_gap(s_terms, (1, -2), ROUGH_SP_EV)
d_mix = replace_gap(d_terms, (-2,), ROUGH_DP_EV)
as_mix, ad_mix = static_alpha(s_mix), static_alpha(d_mix)
diff_mix = ad_mix - as_mix
dyn_s = thermal_alpha(s_mix) - as_mix
dyn_d = thermal_alpha(d_mix) - ad_mix
dyn_mix = dyn_d - dyn_s


def leading_dynamic(terms):
    return C2 * KT**2 * sum(np.sum(a / g**3) for g, a in terms.values())


lead_mix = leading_dynamic(d_mix) - leading_dynamic(s_mix)
assert abs(lead_mix - dyn_mix) < 0.01
assert diff_mix < 0
A_dp = d_terms[-2][1][2]
rest_d = ad_mix - A_dp * HARTREE_EV / ROUGH_DP_EV
gap_zero = A_dp / (as_mix - rest_d) * HARTREE_EV
assert static_alpha(replace_gap(d_terms, (-2,), 0.9 * gap_zero)) > as_mix
core_s = sum(np.sum((a / g)[:2]) for g, a in s_terms.values())
core_d = np.sum((d_terms[-2][1] / d_terms[-2][0])[:2])
f_part = sum(np.sum(d_terms[k][1] / d_terms[k][0]) for k in (3, -4))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("temperature", TEMP, "K", 1)
show("rms thermal field, formula", np.sqrt(E2), "V/m", 2)
show("rms thermal field, cavity-mode sum", np.sqrt(E2_modes), "V/m", 2)
show("kT", KT * HARTREE_EV, "eV", 5)
show("two-colour shift, propagated / second order",
     shift_floquet / shift_second, "", 5)
show("thermal factor G at y=60, quadrature", thermal_factor(60.0), "", 7)
show("G at y=60, two-term series", 1 + C2 / 3600 + C4 / 60**4, "", 7)
show("G at y=10, quadrature", thermal_factor(10.0), "", 4)
show("G at y=10, two-term series", 1 + C2 / 100 + C4 / 1e4, "", 4)
show("hydrogen 1s polarizability, spline basis", alpha_h, "a.u.", 5)
print("Dirac-Fock iterations:", iteration)
for name, value in (("4s1/2", e4s), ("3d3/2", e3d3), ("3d5/2", e3d5),
                    ("4p1/2", e4p1), ("4p3/2", e4p3)):
    show("DF energy " + name, value, "hartree", 5)
show("Gaussian scalar energy 4s", g4s, "hartree", 5)
show("Gaussian scalar energy 3d", g3d, "hartree", 5)
show("Gaussian scalar energy 4p", g4p, "hartree", 5)
show("DF reduced dipole 4s1/2-4p1/2", D_s1, "a.u.")
show("DF reduced dipole 4s1/2-4p3/2", D_s3, "a.u.")
show("DF reduced dipole 3d5/2-4p3/2", D_d3, "a.u.")
show("DF gap 4s1/2-4p1/2", (e4p1 - e4s) * HARTREE_EV, "eV")
show("DF gap 4s1/2-4p3/2", (e4p3 - e4s) * HARTREE_EV, "eV")
show("DF gap 3d5/2-4p3/2", (e4p3 - e3d5) * HARTREE_EV, "eV")
show("alpha(4s) part from 4p1/2, DF", s_terms[1][1][2] / s_terms[1][0][2],
     "a.u.", 3)
show("alpha(4s) part from 4p3/2, DF", s_terms[-2][1][2] / s_terms[-2][0][2],
     "a.u.", 3)
show("alpha(4s) formal core part", core_s, "a.u.", 4)
show("alpha(4s) total without common core, DF", alpha_s, "a.u.", 3)
show("alpha(4s) from Gaussian finite field", alpha_s_gauss, "a.u.", 3)
show("alpha(3d5/2) part from 4p3/2, DF", A_dp / (e4p3 - e3d5), "a.u.", 3)
show("alpha(3d5/2) formal core part", core_d, "a.u.", 4)
show("alpha(3d5/2) part from f states", f_part, "a.u.", 3)
show("alpha(3d5/2) total without common core, DF", alpha_d, "a.u.", 3)
show("alpha(3d5/2) from finite field, m average", alpha_d_field, "a.u.", 3)
show("differential alpha, all DF, static", diff_df, "a.u.", 3)
show("differential alpha, all DF, thermal", diff_df_thermal, "a.u.", 3)
show("clock shift per a.u. of differential alpha", shift_hz(1.0), "Hz", 6)
show("clock shift, all DF, static", shift_hz(diff_df), "Hz", 4)
show("clock shift, all DF, with dynamic part", shift_hz(diff_df_thermal),
     "Hz", 4)
show("rough input gap 4s-4p", ROUGH_SP_EV, "eV", 1)
show("rough input gap 3d5/2-4p3/2", ROUGH_DP_EV, "eV", 1)
show("alpha(4s), DF dipoles and rough gaps", as_mix, "a.u.", 2)
show("alpha(3d5/2), DF dipoles and rough gap", ad_mix, "a.u.", 2)
show("differential alpha, rough gaps, static", diff_mix, "a.u.", 2)
show("dynamic part of alpha(4s), rough gaps", dyn_s, "a.u.", 4)
show("dynamic part of alpha(3d5/2), rough gap", dyn_d, "a.u.", 4)
show("differential dynamic part, quadrature", dyn_mix, "a.u.", 4)
show("differential dynamic part, leading formula", lead_mix, "a.u.", 4)
show("clock eta, rough gaps", dyn_mix / diff_mix, "", 5)
show("clock shift, rough gaps, static", shift_hz(diff_mix), "Hz", 4)
show("clock shift, rough gaps, with dynamic part",
     shift_hz(diff_mix + dyn_mix), "Hz", 4)
show("3d5/2-4p3/2 gap where static shift changes sign", gap_zero, "eV", 3)
print("success")
```

Output:

```
temperature: 300.0 K
rms thermal field, formula: 831.94 V/m
rms thermal field, cavity-mode sum: 831.63 V/m
kT: 0.02585 eV
two-colour shift, propagated / second order: 0.99975
thermal factor G at y=60, quadrature: 1.0052834
G at y=60, two-term series: 1.0052821
G at y=10, quadrature: 1.2990
G at y=10, two-term series: 1.2659
hydrogen 1s polarizability, spline basis: 4.49975 a.u.
Dirac-Fock iterations: 13
DF energy 4s1/2: -0.41663 hartree
DF energy 3d3/2: -0.33087 hartree
DF energy 3d5/2: -0.33076 hartree
DF energy 4p1/2: -0.31000 hartree
DF energy 4p3/2: -0.30909 hartree
Gaussian scalar energy 4s: -0.41647 hartree
Gaussian scalar energy 3d: -0.33100 hartree
Gaussian scalar energy 4p: -0.30931 hartree
DF reduced dipole 4s1/2-4p1/2: 3.2012 a.u.
DF reduced dipole 4s1/2-4p3/2: 4.5269 a.u.
DF reduced dipole 3d5/2-4p3/2: 4.1348 a.u.
DF gap 4s1/2-4p1/2: 2.9016 eV
DF gap 4s1/2-4p3/2: 2.9264 eV
DF gap 3d5/2-4p3/2: 0.5897 eV
alpha(4s) part from 4p1/2, DF: 32.034 a.u.
alpha(4s) part from 4p3/2, DF: 63.519 a.u.
alpha(4s) formal core part: -0.0885 a.u.
alpha(4s) total without common core, DF: 95.531 a.u.
alpha(4s) from Gaussian finite field: 96.026 a.u.
alpha(3d5/2) part from 4p3/2, DF: 87.658 a.u.
alpha(3d5/2) formal core part: -0.2433 a.u.
alpha(3d5/2) part from f states: 11.468 a.u.
alpha(3d5/2) total without common core, DF: 98.899 a.u.
alpha(3d5/2) from finite field, m average: 98.891 a.u.
differential alpha, all DF, static: 3.368 a.u.
differential alpha, all DF, thermal: 6.696 a.u.
clock shift per a.u. of differential alpha: -0.008611 Hz
clock shift, all DF, static: -0.0290 Hz
clock shift, all DF, with dynamic part: -0.0577 Hz
rough input gap 4s-4p: 3.1 eV
rough input gap 3d5/2-4p3/2: 1.5 eV
alpha(4s), DF dipoles and rough gaps: 89.92 a.u.
alpha(3d5/2), DF dipoles and rough gap: 45.70 a.u.
differential alpha, rough gaps, static: -44.22 a.u.
dynamic part of alpha(4s), rough gaps: 0.1179 a.u.
dynamic part of alpha(3d5/2), rough gap: 0.1981 a.u.
differential dynamic part, quadrature: 0.0801 a.u.
differential dynamic part, leading formula: 0.0781 a.u.
clock eta, rough gaps: -0.00181
clock shift, rough gaps, static: 0.3808 Hz
clock shift, rough gaps, with dynamic part: 0.3801 Hz
3d5/2-4p3/2 gap where static shift changes sign: 0.657 eV
success
```
